# Comment on estimating ferroelectric wall widths from magnetic Bloch walls: test program

```python
"""Width of ferroelectric 180 degree walls compared with magnetic Bloch walls.

Result under test: a wall with energy density G p'^2 + F(p), F(+-1) = 0,
has central slope p'(0) = sqrt(B/G), where B = F(0) is the local barrier.
For F = B (1-p^2)^2 the profile is tanh(x/xi), xi = sqrt(G/B), and the
wall energy is (8/3) sqrt(G B).  A Bloch wall, A theta'^2 + K sin^2 theta,
has the same profile for cos(theta), length sqrt(A/K), energy 4 sqrt(A K).

p = P/P0 reduced polarization, G = g P0^2/2 stiffness, g gradient
coefficient, alpha and beta Landau coefficients, chi susceptibility,
C elastic stiffness, Q electrostriction.  The wall normal is x, P0 is
along z.  Rise width: distance from p = -0.8 to p = +0.8.
SI units inside; material parameters are rough typical values.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e
from scipy.integrate import solve_bvp, simpson, quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

NM = 1e-9
RISE = 2 * np.arctanh(0.8)


def close(value, reference, tol):
    return abs(value - reference) <= tol * abs(reference)


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- inputs: lead-titanate-like ferroelectric at room temperature ----
P0 = 0.75                    # C/m^2
chi_long, chi_trans = 70.0, 120.0
g = 1.5e-10                  # J m^3/C^2
cell_a, cell_c = 0.39 * NM, 0.415 * NM
temperature = 300.0
C11, C12, C44 = 175e9, 80e9, 110e9      # Pa
Q11, Q12, Q44 = 0.09, -0.026, 0.07      # m^4/C^2
sextic_b = 1 / 3             # minus quartic over sextic force at P0
# rough magnets: (exchange stiffness J/m, anisotropy J/m^3)
magnets = {"cobalt-like": (30e-12, 0.5e6),
           "samarium-cobalt-like": (12e-12, 17e6)}

alpha = 1 / (2 * epsilon_0 * chi_long)   # magnitude of the negative term
beta = alpha / P0**2
G = g * P0**2 / 2
B = alpha * P0**2 / 4
xi = np.sqrt(G / B)
sigma = 8 / 3 * np.sqrt(G * B)


# ---- wall solvers working from the Euler-Lagrange equations ----
def polar_wall(F, dF, stiffness, grid_length):
    """Central slope, rise width and energy; grid_length only sets the grid."""
    s = np.linspace(0, 12, 400)
    factor = grid_length**2 / (2 * stiffness)
    sol = solve_bvp(lambda t, y: np.vstack([y[1], factor * dF(y[0])]),
                    lambda left, right: np.array([left[0], right[0] - 1]),
                    s, np.vstack([1 - np.exp(-s), np.exp(-s)]),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    half = brentq(lambda t: sol.sol(t)[0] - 0.8, 0, 12)
    t = np.linspace(0, 12, 6001)
    p, slope = sol.sol(t)
    density = F(p) + stiffness * (slope / grid_length)**2
    energy = 2 * grid_length * simpson(density, x=t)
    return sol.sol(0)[1] / grid_length, 2 * half * grid_length, energy


def bloch_wall(A, K, grid_length):
    s = np.linspace(0, 12, 400)
    factor = grid_length**2 * K / A
    guess = np.pi / 2 * np.exp(-s)
    sol = solve_bvp(
        lambda t, y: np.vstack([y[1], factor * np.sin(y[0]) * np.cos(y[0])]),
        lambda left, right: np.array([left[0] - np.pi / 2, right[0]]),
        s, np.vstack([guess, -guess]), tol=1e-7, max_nodes=20000)
    assert sol.success
    half = brentq(lambda t: np.cos(sol.sol(t)[0]) - 0.8, 0, 12)
    t = np.linspace(0, 12, 6001)
    theta, slope = sol.sol(t)
    density = A * (slope / grid_length)**2 + K * np.sin(theta)**2
    return 2 * half * grid_length, 2 * grid_length * simpson(density, x=t)


# quartic well, written with the original Landau coefficients
def landau_1d(p, al=alpha, p_s=P0):
    P = p * p_s
    domain = -al * p_s**2 / 2 + beta * p_s**4 / 4
    return -al * P**2 / 2 + beta * P**4 / 4 - domain


def landau_1d_force(p, al=alpha, p_s=P0):
    P = p * p_s
    return p_s * (-al * P + beta * P**3)


slope, rise, energy = polar_wall(landau_1d, landau_1d_force, G, xi)
assert close(slope, 1 / xi, 1e-5)
assert close(rise, RISE * xi, 1e-5)
assert close(energy, sigma, 1e-5)
step = 1e-3
curvature = (landau_1d(1 + step) - 2 * landau_1d(1.0)
             + landau_1d(1 - step)) / (step * P0)**2
assert close(curvature, 1 / (epsilon_0 * chi_long), 1e-4)

magnet_rise, magnet_energy = {}, {}
for name, (A, K) in magnets.items():
    length = np.sqrt(A / K)
    magnet_rise[name], magnet_energy[name] = bloch_wall(A, K, length)
    assert close(magnet_rise[name], RISE * length, 1e-5)
    assert close(magnet_energy[name], 4 * np.sqrt(A * K), 1e-5)

# which scale causes the difference, and when a stress-free wall is wide
A_co, K_co = magnets["cobalt-like"]
rise_co = magnet_rise["cobalt-like"]
rise_swapped = polar_wall(lambda p: K_co * (1 - p**2)**2,
                          lambda p: -4 * K_co * p * (1 - p**2),
                          G, np.sqrt(G / K_co))[1]
assert rise_swapped > 10 * rise
softening = (rise_co / rise)**2
soft_alpha = alpha / softening
soft_P = np.sqrt(soft_alpha / beta)
soft_rise = polar_wall(lambda p: landau_1d(p, soft_alpha, soft_P),
                       lambda p: landau_1d_force(p, soft_alpha, soft_P),
                       g * soft_P**2 / 2, 10 * xi)[1]
assert close(soft_rise, rise_co, 1e-4)

# ---- strain clamping: yy, zz and yz keep their domain values ----
stiffness6 = np.diag([C11] * 3 + [C44] * 3)
for i in range(3):
    for j in range(3):
        if i != j:
            stiffness6[i, j] = C12
held = [1, 2, 3]
C_held = np.linalg.inv(np.linalg.inv(stiffness6)[np.ix_(held, held)])


def spontaneous_strain(Py, Pz):
    return np.array([Q11 * Py**2 + Q12 * Pz**2,
                     Q12 * Py**2 + Q11 * Pz**2, Q44 * Py * Pz])


def clamp_energy(Py, Pz):
    mismatch = spontaneous_strain(0 * Pz, P0 + 0 * Pz)
    mismatch = mismatch - spontaneous_strain(Py, Pz)
    return 0.5 * np.einsum("in,ij,jn->n", mismatch, C_held, mismatch)


c11, c12 = C11 - C12**2 / C11, C12 - C12**2 / C11
B_clamp = P0**4 * (c11 * (Q11**2 + Q12**2) / 2 + c12 * Q11 * Q12)
p_test = np.array([0.0, 0.3, 0.6, 0.9])
assert np.allclose(clamp_energy(0 * p_test, P0 * p_test),
                   B_clamp * (1 - p_test**2)**2, rtol=1e-9)
B_total = B + B_clamp
xi_clamp = np.sqrt(G / B_total)
sigma_clamp = 8 / 3 * np.sqrt(G * B_total)


def clamped_well(p):
    p = np.asarray(p, dtype=float)
    flat = p.ravel() * P0
    return landau_1d(p) + clamp_energy(0 * flat, flat).reshape(p.shape)


def clamped_force(p):
    d = 1e-5
    return (clamped_well(p + d) - clamped_well(p - d)) / (2 * d)


slope_c, rise_clamp, energy_c = polar_wall(clamped_well, clamped_force, G, xi)
assert close(slope_c, 1 / xi_clamp, 1e-4)
assert close(rise_clamp, RISE * xi_clamp, 1e-4)
assert close(energy_c, sigma_clamp, 1e-4)

# ---- sixth-order well with the same P0 and the same susceptibility ----
scale6 = P0**2 / (epsilon_0 * chi_long) / (4 - 2 * sextic_b)


def sextic_raw(p):
    return scale6 * (-(1 - sextic_b) * p**2 / 2
                     - sextic_b * p**4 / 4 + p**6 / 6)


def sextic_well(p):
    return sextic_raw(p) - sextic_raw(1.0)


def sextic_force(p):
    return scale6 * (-(1 - sextic_b) * p - sextic_b * p**3 + p**5)


curv6 = (sextic_force(1 + 1e-5) - sextic_force(1 - 1e-5)) / 2e-5 / P0**2
assert close(curv6, 1 / (epsilon_0 * chi_long), 1e-6)
B_sextic = sextic_well(0.0)
slope6, rise6, _ = polar_wall(sextic_well, sextic_force, G, xi)
assert close(slope6, np.sqrt(B_sextic / G), 1e-5)
rise6_integral = quad(lambda p: np.sqrt(G / sextic_well(p)), -0.8, 0.8)[0]
assert close(rise6, rise6_integral, 1e-5)
slope_both, rise_both, _ = polar_wall(
    lambda p: sextic_well(p) + B_clamp * (1 - p**2)**2,
    lambda p: sextic_force(p) - 4 * B_clamp * p * (1 - p**2), G, xi)
assert close(slope_both, np.sqrt((B_sextic + B_clamp) / G), 1e-5)


# ---- stability against a transverse in-plane (Bloch) component ----
k_trans = 1 / (epsilon_0 * chi_trans)
coupling = 1 + k_trans / alpha


def landau_2d(Py, Pz):
    return (-alpha * (Py**2 + Pz**2) / 2 + beta * (Py**4 + Pz**4) / 4
            + coupling * beta * Py**2 * Pz**2 / 2)


def lowest_numeric(local_energy, length):
    x = np.linspace(-16, 16, 3201) * length
    dx = x[1] - x[0]
    Pz = P0 * np.tanh(x / length)
    h = 1e-3 + 0 * x
    curv = (local_energy(h, Pz) - 2 * local_energy(0 * x, Pz)
            + local_energy(-h, Pz)) / h**2
    off = np.full(len(x) - 1, -g / dx**2)
    return eigh_tridiagonal(curv + 2 * g / dx**2, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def lowest_formula(centre, far, length):
    a_eff = 2 * g / length**2
    s = (-1 + np.sqrt(1 + 8 * (far - centre) / a_eff)) / 2
    return far - a_eff * s**2 / 2


k0_clamp = -alpha + 2 * P0**2 * (-2 * c11 * Q11 * Q12
                                 - c12 * (Q11**2 + Q12**2))
k1_clamp = k_trans + C44 * Q44**2 * P0**2
eig_free = lowest_numeric(landau_2d, xi)
eig_clamp = lowest_numeric(
    lambda Py, Pz: landau_2d(Py, Pz) + clamp_energy(Py, Pz), xi_clamp)
# tolerance relative to alpha: finite differences in x and in Py
assert abs(eig_free - lowest_formula(-alpha, k_trans, xi)) < 1e-3 * alpha
assert abs(eig_clamp - lowest_formula(k0_clamp, k1_clamp, xi_clamp)) \
    < 1e-3 * alpha
assert eig_free < 0 < eig_clamp


# ---- discrete cells: half of an antisymmetric chain, Newton iteration ----
def chain_wall(spacing, barrier, on_site):
    length = np.sqrt(G / barrier)
    n = int(np.ceil(14 * length / spacing))
    x = (np.arange(n) + (1.0 if on_site else 0.5)) * spacing
    p = np.clip(x / (1.5 * length), 0, 1)
    r = 2 * spacing**2 * barrier / G
    for _ in range(60):
        left = np.concatenate([[0.0 if on_site else -p[0]], p[:-1]])
        right = np.concatenate([p[1:], [1.0]])
        residual = 2 * p - left - right - r * p * (1 - p**2)
        if np.max(np.abs(residual)) < 1e-13:
            break
        band = np.zeros((3, n))
        band[0, 1:] = band[2, :-1] = -1
        band[1] = 2 - r * (1 - 3 * p**2)
        if not on_site:
            band[1, 0] += 1
        p = p - solve_banded((1, 1), band, residual)
    assert np.max(np.abs(residual)) < 1e-11 and np.all(p > 0)
    bonds = np.diff(np.concatenate([p, [1.0]]))
    total = 2 * spacing * barrier * np.sum((1 - p**2)**2)
    total += 2 * G / spacing * np.sum(bonds**2)
    if on_site:
        total += spacing * barrier + 2 * G / spacing * p[0]**2
    else:
        total += G / spacing * (2 * p[0])**2
    return total


sigma_bond = chain_wall(cell_a, B_total, False)
sigma_site = chain_wall(cell_a, B_total, True)
pinning = sigma_site - sigma_bond
assert 0 < pinning < 0.1 * sigma_clamp
error4 = chain_wall(cell_a / 4, B_total, False) / sigma_clamp - 1
error8 = chain_wall(cell_a / 8, B_total, False) / sigma_clamp - 1
assert 3.5 < error4 / error8 < 4.5 and abs(error8) < 0.01


# ---- thermal wandering of the wall plane: sum over its modes ----
def wander_squared(n):
    c = 2 - 2 * np.cos(2 * np.pi * np.arange(n) / n)
    modes = c[:, None] + c[None, :]
    modes[0, 0] = np.inf
    return k_B * temperature / sigma * np.sum(1 / modes) / n**2


n_side = 512
growth = wander_squared(n_side) - wander_squared(n_side // 2)
assert close(growth, k_B * temperature * np.log(2) / (2 * np.pi * sigma), 1e-3)
wander = np.sqrt(wander_squared(n_side))

assert max(rise, rise_clamp, rise6, rise_both) < 2 * NM < 10 * NM < rise_co

# ---- printed numbers ----
volume = cell_a**2 * cell_c
meV = 1e-3 * q_e
print("INPUTS, lead-titanate-like, rough")
show("P0", P0 * 100, "uC/cm2", ".0f")
show("longitudinal susceptibility", chi_long, "", ".0f")
show("transverse susceptibility", chi_trans, "", ".0f")
show("gradient coefficient g", g * 1e10, "1e-10 J m3/C2", ".2f")
show("cell edge along wall normal", cell_a / NM, "nm")
show("cell edge along P", cell_c / NM, "nm")
show("temperature", temperature, "K", ".0f")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Q11, Q12, Q44: {Q11:.3f}, {Q12:.3f}, {Q44:.3f} m4/C2")
show("sixth-order shape parameter b", sextic_b, "")
print("SIMPLE FERROELECTRIC WALL")
show("|alpha|", alpha / 1e9, "1e9 J m/C2")
show("beta", beta / 1e9, "1e9 J m5/C4")
show("stiffness G", G * 1e12, "pJ/m", ".1f")
show("barrier B", B / 1e6, "MJ/m3", ".1f")
show("barrier per cell", B * volume / meV, "meV", ".1f")
show("xi", xi / NM, "nm")
show("rise width over xi", RISE, "")
show("rise width", rise / NM, "nm", ".2f")
show("wall energy", sigma * 1e3, "mJ/m2", ".0f")
print("MAGNETS, rough")
for name, (A, K) in magnets.items():
    print(f"{name}: A {A*1e12:.0f} pJ/m, K {K/1e6:.1f} MJ/m3")
    print(f"  length {np.sqrt(A/K)/NM:.2f} nm, "
          f"rise width {magnet_rise[name]/NM:.2f} nm, "
          f"energy {magnet_energy[name]*1e3:.1f} mJ/m2")
print("COMPARISON WITH COBALT-LIKE MAGNET")
show("K in the same cell volume", K_co * volume / meV, "meV")
show("stiffness ratio G/A", G / A_co, "", ".2f")
show("barrier ratio B/K", B / K_co, "", ".0f")
show("width ratio, magnet over ferroelectric", rise_co / rise, "", ".1f")
show("rise width with G but magnetic K", rise_swapped / NM, "nm", ".1f")
show("|alpha| reduction to match magnet width, stress-free", softening, "", ".0f")
print("NEGLECTED EFFECTS")
show("clamping barrier", B_clamp / 1e6, "MJ/m3", ".1f")
show("xi with clamping", xi_clamp / NM, "nm")
show("rise width with clamping", rise_clamp / NM, "nm", ".2f")
show("wall energy with clamping", sigma_clamp * 1e3, "mJ/m2", ".0f")
show("sixth-order barrier", B_sextic / 1e6, "MJ/m3", ".1f")
show("rise width, sixth-order well", rise6 / NM, "nm", ".2f")
show("rise width, sixth order and clamping", rise_both / NM, "nm", ".2f")
print(f"clamped k0, k1: {k0_clamp/1e9:.3f}, {k1_clamp/1e9:.3f} 1e9 J m/C2")
show("transverse eigenvalue, stress-free", eig_free / 1e9, "1e9 J m/C2")
show("transverse eigenvalue, clamped", eig_clamp / 1e9, "1e9 J m/C2")
show("clamped xi over cell edge", xi_clamp / cell_a, "", ".2f")
show("lattice change of clamped wall energy",
     100 * (sigma_bond / sigma_clamp - 1), "%", ".2f")
show("lattice pinning barrier", pinning * 1e3, "mJ/m2", ".3f")
show("side of wall patch for wandering", n_side * cell_a / NM, "nm", ".0f")
show("rms thermal wandering, stress-free wall energy", wander / NM, "nm")
print("all assertions hold")
```

It prints:

```
INPUTS, lead-titanate-like, rough
P0: 75 uC/cm2
longitudinal susceptibility: 70
transverse susceptibility: 120
gradient coefficient g: 1.50 1e-10 J m3/C2
cell edge along wall normal: 0.390 nm
cell edge along P: 0.415 nm
temperature: 300 K
C11, C12, C44: 175, 80, 110 GPa
Q11, Q12, Q44: 0.090, -0.026, 0.070 m4/C2
sixth-order shape parameter b: 0.333
SIMPLE FERROELECTRIC WALL
|alpha|: 0.807 1e9 J m/C2
beta: 1.434 1e9 J m5/C4
stiffness G: 42.2 pJ/m
barrier B: 113.4 MJ/m3
barrier per cell: 44.7 meV
xi: 0.610 nm
rise width over xi: 2.197
rise width: 1.34 nm
wall energy: 184 mJ/m2
MAGNETS, rough
cobalt-like: A 30 pJ/m, K 0.5 MJ/m3
  length 7.75 nm, rise width 17.02 nm, energy 15.5 mJ/m2
samarium-cobalt-like: A 12 pJ/m, K 17.0 MJ/m3
  length 0.84 nm, rise width 1.85 nm, energy 57.1 mJ/m2
COMPARISON WITH COBALT-LIKE MAGNET
K in the same cell volume: 0.197 meV
stiffness ratio G/A: 1.41
barrier ratio B/K: 227
width ratio, magnet over ferroelectric: 12.7
rise width with G but magnetic K: 20.2 nm
|alpha| reduction to match magnet width, stress-free: 161
NEGLECTED EFFECTS
clamping barrier: 160.0 MJ/m3
xi with clamping: 0.393 nm
rise width with clamping: 0.86 nm
wall energy with clamping: 286 mJ/m2
sixth-order barrier: 68.1 MJ/m3
rise width, sixth-order well: 1.60 nm
rise width, sixth order and clamping: 0.92 nm
clamped k0, k1: -0.507, 1.244 1e9 J m/C2
transverse eigenvalue, stress-free: -0.145 1e9 J m/C2
transverse eigenvalue, clamped: 0.400 1e9 J m/C2
clamped xi over cell edge: 1.01
lattice change of clamped wall energy: -5.60 %
lattice pinning barrier: 9.206 mJ/m2
side of wall patch for wandering: 200 nm
rms thermal wandering, stress-free wall energy: 0.153 nm
all assertions hold
```
